\section*{Why c alone does not give the composition of AlGaN}

\section{A composition from one peak}

\textbf{Q.} I have an AlGaN film on GaN, grown along $[0001]$. A symmetric X-ray scan gives its lattice parameter along the growth direction, $c=0.51173$ nm. This parameter falls steadily from GaN to AlN, so I interpolate and obtain an aluminium fraction of 0.33. One number in, one number out. What could be missing?

\textbf{A.} Let us write down the line you used. Let $x$ be the true aluminium fraction, and let $a_0(x)$ and $c_0(x)$ be the lattice parameters of the alloy when no stress acts on it. With linear interpolation,
\begin{equation}
a_0(x)=a_{\rm GaN}-x\,\Delta a,\qquad c_0(x)=c_{\rm GaN}-x\,\Delta c ,
\label{eq:line}
\end{equation}
where $\Delta a=a_{\rm GaN}-a_{\rm AlN}$ and $\Delta c=c_{\rm GaN}-c_{\rm AlN}$ are both positive. I take rough typical room-temperature values: $a_{\rm GaN}=0.3189$, $c_{\rm GaN}=0.5185$, $a_{\rm AlN}=0.3112$ and $c_{\rm AlN}=0.4982$ nm. Then $\Delta a=0.0077$ nm and $\Delta c=0.0203$ nm. You set the measured $c$ equal to $c_0$ and solved for the fraction:
\begin{equation}
x_{\rm app}=\frac{c_{\rm GaN}-c}{\Delta c}=\frac{0.518500-0.511730}{0.0203}=0.3335 .
\label{eq:app}
\end{equation}
The arithmetic is right. The assumption is that the film has its stress-free $c$. Do you know its in-plane parameter $a$?

\textbf{Q.} No, but I expect it to match the GaN underneath. The film is thin and I see no sign of relaxation.

\textbf{A.} Then it is not stress-free. The alloy wants an in-plane parameter $a_0(x)$ smaller than $a_{\rm GaN}$, and it is held at $a_{\rm GaN}$. It is stretched in the plane.

\section{What the stretch does to c}

\textbf{Q.} In the plane, yes. But I measured along the normal, where nothing pulls on the film.

\textbf{A.} Zero stress along the normal does not mean zero strain along it. Measure strain from the film's own relaxed lattice, with tension positive:
\begin{equation}
\varepsilon=\frac{a-a_0}{a_0},\qquad \varepsilon_{zz}=\frac{c-c_0}{c_0}.
\label{eq:strain}
\end{equation}
The substrate imposes $\varepsilon_{xx}=\varepsilon_{yy}=\varepsilon$ and $\varepsilon_{xy}=0$. The top surface is free, so the other strains adjust until the elastic energy is least. For a hexagonal crystal in linear elasticity, the energy per volume under these conditions is
\begin{equation}
W=(C_{11}+C_{12})\varepsilon^2+2C_{13}\,\varepsilon\,\varepsilon_{zz}
+\tfrac12 C_{33}\,\varepsilon_{zz}^2+2C_{44}\left(\varepsilon_{xz}^2+\varepsilon_{yz}^2\right).
\end{equation}
The first term is fixed by the substrate. The last is least when both shears vanish, because $C_{44}>0$. For the normal strain,
\begin{equation}
\frac{\partial W}{\partial\varepsilon_{zz}}=2C_{13}\,\varepsilon+C_{33}\,\varepsilon_{zz}=0 .
\end{equation}
This derivative is the normal stress, so the condition is that of a free surface. It is a minimum because $C_{33}>0$. Therefore
\begin{equation}
\varepsilon_{zz}=-D\,\varepsilon,\qquad D=\frac{2C_{13}}{C_{33}},
\label{eq:poisson}
\end{equation}
and, from the definition of $\varepsilon_{zz}$,
\begin{equation}
c=c_0\,(1-D\varepsilon).
\label{eq:c}
\end{equation}
Since $C_{13}>0$ here, a film stretched in the plane is thinned along $c$. The factor 2 arises because two in-plane directions are stretched. The constants $C_{11}$ and $C_{12}$ affect the stored energy but not $c$. The value of $C_{44}$ affects neither, because the shears vanish.

\textbf{Q.} So two things shorten $c$: aluminium and tension. And my reading credits both to aluminium.

\textbf{A.} Yes. Insert Eq.~(\ref{eq:c}) into the reading, then use $c_{\rm GaN}-c_0=x\,\Delta c$:
\begin{align}
x_{\rm app}&=\frac{c_{\rm GaN}-c_0+c_0D\varepsilon}{\Delta c}\nonumber\\
&=x+\frac{c_0D\,\varepsilon}{\Delta c}.
\label{eq:error}
\end{align}
Every factor multiplying $\varepsilon$ is positive. Tension thus gives $x_{\rm app}>x$, whatever the cause of the tension.

\section{The size of the error}

\textbf{Q.} The mismatch between GaN and AlGaN is well below one per cent. I would expect a correction in the third digit.

\textbf{A.} Compare it with the right quantity. Going all the way from GaN to AlN changes $c$ by only about 4\%, so a strain of a few tenths of a per cent is a sizeable part of the scale you are reading.

To see how the error depends on relaxation, define $R$ by
\begin{equation}
a=a_{\rm GaN}-R\,(a_{\rm GaN}-a_0).
\label{eq:R}
\end{equation}
A coherent film, matched to unstrained GaN, has $R=0$. A fully relaxed one has $R=1$. Misfit dislocations at the interface can take a film from the first state towards the second. For growth along $[0001]$ the in-plane stress puts no shear on the easy basal and prism slip systems, so a film in tension often cracks first, and its relaxation need not be uniform. Subtract $a_0$ from both sides and use $a_{\rm GaN}-a_0=x\,\Delta a$:
\begin{equation}
a-a_0=(1-R)(a_{\rm GaN}-a_0)=(1-R)\,x\,\Delta a .
\end{equation}
Division by $a_0$ gives $\varepsilon=(1-R)\,x\,\Delta a/a_0$. Put this into Eq.~(\ref{eq:error}) and divide by $x$:
\begin{equation}
\frac{x_{\rm app}}{x}=1+(1-R)\,K(x),\qquad
K(x)=D\,\frac{c_0}{a_0}\,\frac{\Delta a}{\Delta c}.
\label{eq:ratio}
\end{equation}
The overestimate vanishes for a relaxed film and is largest, at given $x$ and for $0\le R\le1$, for a coherent one.

\textbf{Q.} Put my film into it.

\textbf{A.} Try a coherent film with $x=0.25$. Interpolating rough elastic constants ($C_{13}=106$ and $C_{33}=398$ GPa for GaN, 108 and 373 GPa for AlN) gives $C_{13}=106.50$ and $C_{33}=391.75$ GPa, so $D=0.5437$. The relaxed lattice has $a_0=0.316975$ nm and $c_0=0.513425$ nm. I keep extra digits so that the subtractions can be followed; the constants do not justify them physically. Then
\begin{align}
\varepsilon&=\frac{0.318900-0.316975}{0.316975}=0.6073\%,\\
\varepsilon_{zz}&=-0.5437\times0.6073\%=-0.3302\%,\\
c&=0.513425\,(1-0.003302)=0.51173\ {\rm nm}.
\end{align}
That is your measured value. A film with 25\% aluminium reads as 33\%: too high by 0.084 in the fraction, or by one third of the true content.

The shortening relative to GaN can be split. Aluminium accounts for $0.25\times0.0203=0.0051$ nm and tension for $0.513425\times0.003302=0.0017$ nm. The second part is a third of the first, and that is the relative error.

\textbf{Q.} Is it always a third? Then I could divide by 1.33 and keep my method.

\textbf{A.} For coherent films on unstrained GaN, nearly. As $x\to0$, every factor in $K$ takes its GaN value:
\begin{equation}
1+K(0)=1+\frac{2\times106}{398}\times\frac{0.5185}{0.3189}\times\frac{0.0077}{0.0203}\approx1.33 .
\end{equation}
At $x=1$ the ratio is 1.35. It changes little because both parts of the shortening are nearly proportional to $x$. But the division replaces the assumption $R=1$ by the assumption $R=0$. It does not remove the need to know $R$.

There is also a range where your method exposes itself. In this model the reading reaches 1 at a true fraction of 0.74. A coherent film richer than that has a $c$ smaller than that of relaxed AlN, and the relaxed line assigns it more than 100\% aluminium. Such films have a large mismatch and can stay coherent only when very thin, so this warning is seldom available. Below 0.74 the wrong answer looks perfectly possible.

\section{What a single c allows}

\textbf{Q.} Suppose I measure $c$ far more precisely. Surely that narrows the composition.

\textbf{A.} It narrows one combination of composition and relaxation. Fix $x_{\rm app}$, which is the same as fixing $c$. Equation~(\ref{eq:ratio}) then reads
\begin{equation}
x+(1-R)\,xK(x)=x_{\rm app},
\label{eq:family}
\end{equation}
one equation for two unknowns. For your $c$ it is satisfied by these pairs:
\begin{center}
\begin{tabular}{lccccc}
$R$ & 0 & 0.25 & 0.50 & 0.75 & 1\\
$x$ & 0.250 & 0.267 & 0.286 & 0.308 & 0.334
\end{tabular}
\end{center}
A perfect measurement of $c$ would leave the whole table standing.

\textbf{Q.} At least the table has ends. Can I quote them as limits?

\textbf{A.} Yes, if $0\le R\le1$ and the GaN is unstrained. We must check that $x$ rises steadily with $R$. Raising $R$ at fixed $x$ lowers the left side of Eq.~(\ref{eq:family}), since $xK>0$. To restore it, $x$ must rise, provided that the left side increases with $x$. It does if $xK$ increases. Because $xK=x\,D\,c_0\,\Delta a/(a_0\,\Delta c)$,
\begin{equation}
\frac{d\ln(xK)}{dx}=\frac1x+\frac{1}{D}\frac{dD}{dx}-\frac{\Delta c}{c_0}+\frac{\Delta a}{a_0}.
\end{equation}
The first term is at least 1. The second is positive for the constants used here, where $C_{13}$ rises and $C_{33}$ falls from GaN to AlN; with another published set for AlN (99 and 389 GPa) it is negative, but only about 0.05 in size. The third term is negative and about 0.04 in size. The sum is positive, so the coherent and relaxed readings bracket the composition.

\textbf{Q.} Does a film under compression give the same kind of error?

\textbf{A.} The opposite sign. Equation~(\ref{eq:error}) holds for either sign of $\varepsilon$. Take the same alloy, $x=0.25$, held coherently on relaxed AlN instead. Now $a=a_{\rm AlN}$, and $a_{\rm AlN}-a_0=-(1-x)\Delta a$, so
\begin{equation}
x_{\rm app}=x-(1-x)K(x)=0.25-0.75\times0.334\approx0.00 .
\end{equation}
In linear elasticity this film would read as pure GaN. The strain is three times larger than on GaN and a real film would readily relax, but the example shows that ``$c$ gives too much aluminium'' is a statement about tension, not about AlGaN.

\section{A second reflection}

\textbf{Q.} Then I need $a$. Can I get it from another order of the same symmetric scan, say 0004 or 0006?

\textbf{A.} No. Choose lattice vectors $\mathbf a_1=a(1,0,0)$, $\mathbf a_2=a(-\tfrac12,\tfrac{\sqrt3}{2},0)$ and $\mathbf a_3=c(0,0,1)$. The reciprocal vectors, defined by $\mathbf b_i\cdot\mathbf a_j=\delta_{ij}$, are
\begin{equation}
\mathbf b_1=\frac1a\left(1,\tfrac{1}{\sqrt3},0\right),\quad
\mathbf b_2=\frac1a\left(0,\tfrac{2}{\sqrt3},0\right),\quad
\mathbf b_3=\frac1c(0,0,1).
\end{equation}
The spacing $d$ of the planes $(hkl)$ is the inverse length of $h\mathbf b_1+k\mathbf b_2+l\mathbf b_3$, hence
\begin{align}
\frac1{d^2}&=\frac{1}{a^2}\left[h^2+\frac{(h+2k)^2}{3}\right]+\frac{l^2}{c^2}\nonumber\\
&=\frac{4}{3}\,\frac{h^2+hk+k^2}{a^2}+\frac{l^2}{c^2}.
\label{eq:d}
\end{align}
Every symmetric reflection has $h=k=0$, and $a$ drops out. More orders repeat the same information. An asymmetric reflection such as $10\bar15$, with $h=1$, $k=0$, $l=5$, contains both parameters.

Compare your coherent film with its relaxed twin, which has 33.4\% aluminium, the same $c$ and $a=0.31633$ nm. Bragg's law $\lambda=2d\sin\theta$ with $\lambda=0.15406$ nm gives $2\theta=35.042^\circ$ for the 0002 reflection of both. For $10\bar15$ the angles are $106.770^\circ$ and $106.922^\circ$. The films differ by $0.15^\circ$ in the second scan and not at all in the first. In a very thin film this difference can be hidden: at a thickness of 20 nm, the finite thickness alone broadens the $10\bar15$ peak to about $0.6^\circ$ in $2\theta$. A reciprocal-space map then helps, because this broadening runs along the normal and leaves the in-plane position, which gives $a$, sharp.

\textbf{Q.} And once I have both spacings?

\textbf{A.} The symmetric one gives $c=2d_{0002}$. Equation~(\ref{eq:d}) for $10\bar15$ then gives
\begin{equation}
a=\sqrt{\frac{4/3}{1/d_{10\bar15}^2-25/c^2}} .
\end{equation}
Finally, solve for $x$ in
\begin{equation}
c=F(x),\qquad F(x)=c_0(x)\left[1-D(x)\left(\frac{a}{a_0(x)}-1\right)\right],
\label{eq:solve}
\end{equation}
with the measured $a$ held fixed. Equation~(\ref{eq:R}) then gives $R$.

\textbf{Q.} You have traded a line for a curve. Could it give two compositions?

\textbf{A.} Not for a film in tension. Let $x_*$ be the composition whose relaxed parameter equals the measured $a$. For trial values $x>x_*$ the strain is positive. As $x$ grows there, $c_0$ falls. The strain is $(x-x_*)\Delta a/a_0$, whose logarithm rises at a rate of at least 1, far faster than $D$ changes, so the product of $D$ and the strain rises and the bracket falls too. Both factors are positive, and $F$ decreases from $F(x_*)=c_0(x_*)$. For $x<x_*$ the trial strain is negative and the bracket exceeds 1, so $F(x)>c_0(x)>c_0(x_*)$. A film in tension has $c<c_0(x_*)$, and this value is met once, on the side $x>x_*$.

\textbf{Q.} How well must I know $a$?

\textbf{A.} For your film, an error of $+0.0001$ nm in $a$, with $c$ held fixed, shifts the inferred $x$ by $-0.003$. The sign makes sense: a larger $a$ implies more tension, which explains more of the shortening and leaves less for aluminium. Compare this with the error of 0.084 from not using $a$ at all. The two-angle recipe is demanding, however. It subtracts $25/c^2$ from $1/d^2_{10\bar15}$, and this term is about seven times the remainder, so a relative error in $c$ enters $a$ about seven times enlarged. An error of $+0.01^\circ$ in the 0002 angle changes $a$ by $+0.0006$ nm and $x$ by $-0.016$; the same error in the $10\bar15$ angle changes $x$ by $+0.006$. In a film 20 nm thick the 0002 peak is about $0.4^\circ$ wide and lies less than $0.5^\circ$ from the GaN peak, so such precision is hard to reach. Taking $a$ from the in-plane position in a reciprocal-space map avoids the subtraction.

\section{Real barriers}

\textbf{Q.} Your film is ideal. In a transistor there are fields, heat and a GaN layer that is itself strained. Could these cancel the overestimate?

\textbf{A.} A coherent barrier with about a quarter aluminium is typical of GaN radio-frequency and power transistors, so the example lies in the usual range. The assumption most plainly broken is that of unstrained GaN: cooling from the growth temperature tends to compress it in the plane on sapphire and to stretch it on silicon. For a trial compression of 0.1\%, the film is less stretched and the apparent fraction moves by $-0.014$. On stretched GaN the sign reverses, and the true composition can then lie below the coherent end of the table. These statements hold when $c$ is measured on an absolute scale and compared with the tabulated $c_{\rm GaN}$. If $c$ is instead read from the separation to the GaN peak of the same scan, that peak moves almost equally and the shift is only about $-0.0002$. Equation~(\ref{eq:solve}) still applies, because it uses the measured $a$. To find $R$ from Eq.~(\ref{eq:R}), however, $a_{\rm GaN}$ must be replaced by the measured in-plane parameter of the strained GaN layer; otherwise a coherent film would not give $R=0$.

The field acts through the piezoelectric effect. It adds $-e_{33}E\,\varepsilon_{zz}$ to $W$, so the minimum becomes $\varepsilon_{zz}=-D\varepsilon+e_{33}E/C_{33}$. With $e_{33}=0.90$ C/m$^2$ and a trial field of 1 MV/cm along $+c$, the added strain is
\begin{equation}
\frac{0.90\times10^{8}\ {\rm Pa}}{391.75\times10^{9}\ {\rm Pa}}=2.3\times10^{-4}.
\end{equation}
It lengthens $c$ and shifts the reading by $-0.006$; reversing the field reverses the shift.

The other trial changes, each made alone on the coherent film, are these:
\begin{itemize}
\item Measuring 125 K above room temperature but using room-temperature constants, with an expansion coefficient of $3.2\times10^{-6}$ K$^{-1}$ along $c$ and the in-plane strain unchanged: $-0.010$. A substrate that expands differently from the film alters this value. If $c$ is read against the GaN peak at the same temperature and both layers have this coefficient, the shift almost vanishes.
\item Raising $C_{13}/C_{33}$ by 10\%: $+0.008$.
\item Lowering $c_0$ by $b\,x(1-x)$ with $b=0.0005$ nm, a departure from linear interpolation: $+0.005$. Lowering $a_0$ in the same way would add $+0.004$, which is not counted in the sum below.
\item Using Green's finite strain instead of linear strain, with the same elastic constants: $+0.0004$. Another finite strain measure can reverse this sign.
\end{itemize}

\textbf{Q.} And if they all conspired?

\textbf{A.} Their magnitudes, including template strain and field, add up to 0.043, about half of the overestimate of 0.084. For these trial sizes they cannot reverse its sign in the coherent film. In a film that is largely relaxed there is less to hide: at $R=0.75$ in the table, the overestimate is only $0.334-0.308=0.026$. With the signs used above, the trial changes together would still not cancel it. If the elastic and interpolation errors had the opposite signs, they could.

\textbf{Q.} So for my sample, what may I write in the logbook?

\textbf{A.} From $c$ alone, an aluminium fraction between 0.25 and 0.33, on the stated conditions of unstrained GaN and $0\le R\le1$, and with the lattice and elastic constants used here. A 10\% change in $C_{13}/C_{33}$ alone moves the lower end by about 0.006. If the $10\bar15$ reflection shows that $a$ equals 0.3189 nm, write 0.25. Add ``coherent'' if the GaN below has the same $a$. The inputs to these figures are collected in the numerical output.

\section*{Values computed for the example and the checks}
\begin{verbatim}
GaN a, c: 0.3189, 0.5185 nm
AlN a, c: 0.3112, 0.4982 nm
Differences da, dc: 0.0077, 0.0203 nm
GaN C13, C33: 106, 398 GPa
AlN C13, C33: 108, 373 GPa
True Al fraction: 0.25
Film C13, C33: 106.50, 391.75 GPa
D = 2 C13/C33: 0.5437
Relaxed a0, c0: 0.316975, 0.513425 nm
In-plane strain: 0.6073 %
Normal strain: -0.3302 %
Coherent film c: 0.511730 nm
Apparent Al fraction: 0.3335
Overestimate in Al fraction: 0.0835
Apparent/true ratio: 1.3341
Coherent ratio at x=0.001: 1.3285
Coherent ratio at x=1: 1.3516
True x at which reading reaches 1: 0.7432
Same c, R=0.00: Al fraction 0.2500
Same c, R=0.25: Al fraction 0.2666
Same c, R=0.50: Al fraction 0.2857
Same c, R=0.75: Al fraction 0.3077
Same c, R=1.00: Al fraction 0.3335
a of relaxed film with same c: 0.316332 nm
X-ray wavelength: 0.15406 nm
0002 two-theta, coherent/relaxed: 35.042/35.042 deg
10-15 two-theta, coherent/relaxed: 106.770/106.922 deg
Trial error in a: 0.0001 nm
Resulting shift of two-parameter x: -0.0032
Trial field along +c: 1.0 MV/cm
Film e33: 0.90 C/m^2
Trial heating: 125 K
Expansion coefficient along c: 3.2e-06 1/K
Trial template strain: -0.10 %
Trial C13/C33 error: 10 %
Trial c0 bowing (c0 lowered by b x(1-x)): b=0.0005 nm
Shift of apparent x, field: -0.0058
Shift of apparent x, heating: -0.0101
Shift of apparent x, template strain: -0.0138
Shift of apparent x, C13/C33 error: +0.0084
Shift of apparent x, c0 bowing: +0.0046
Shift of apparent x, finite strain: +0.0004
Sum of shift magnitudes: 0.0431
\end{verbatim}
